**Numerical test of the hollow-core radius of a screw dislocation**

The program tests \(r_F=\mu b^2/(8\pi^2\gamma)\), where \(\mu\) is the shear modulus, \(b\) the Burgers length and \(\gamma\) the wall energy per area. It obtains the strain energy by differentiating the displacement numerically and integrating, then asserts that the minimum of the total energy lies at \(r_F\) for four Burgers lengths. It also asserts the curvature at the minimum, the threshold between hollow and filled cores, and the radius at three supersaturations. Further assertions cover the loss of the minimum under strong undersaturation and the shift caused by twist of a free cylinder. A boundary-integral calculation for triangular, square and hexagonal holes is compared with the conformal-map result. For rough 4H-SiC values and \(b=3.0\) nm, the output gives \(r_F=9.12\) nm. A supersaturation of 10% reduces this to 6.56 nm, and an undersaturation of 4.3% marks the limit beyond which the hole has no stable radius.

## Program and output

```python
"""Hollow core of a screw dislocation.

Result under test: the energy per length of a screw dislocation with a
coaxial hole of radius r is least at
    r_F = mu b^2 / (8 pi^2 gamma).
mu: shear modulus, b: Burgers length, gamma: wall energy per area,
R: outer radius of the crystal, K = mu b^2 / (4 pi).
A filled core has energy K ln(R/r0), with r0 = chi b.
Supersaturation S adds pi r^2 g, with g = kT ln(S) / volume per pair.
Internal units: nm and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

GPA = 1e9 * 1e-27 / const.e          # eV/nm^3 per GPa
JM2 = 1e-18 / const.e                # eV/nm^2 per J/m^2
KB = const.k / const.e               # eV/K

# Rough typical values for c-axis screws in 4H-SiC
mu_gpa, gamma_jm2 = 160.0, 2.0
mu, gamma = mu_gpa * GPA, gamma_jm2 * JM2
c_axis, multiple = 1.0, 3
b = multiple * c_axis
R = 1000.0
T, pair_volume = 1900.0, 0.021
kT = KB * T


def prefactor(burgers):
    return mu * burgers**2 / (4 * np.pi)


def frank_radius(burgers):
    return mu * burgers**2 / (8 * np.pi**2 * gamma)


K, r_F = prefactor(b), frank_radius(b)
nodes, weights = np.polynomial.legendre.leggauss(40)
angles = 2 * np.pi * (np.arange(32) + 0.5) / 32


def strain_energy(r, burgers=b, extra=0.0):
    """Quadrature of mu |grad u|^2 / 2, gradient by differences."""
    half = 0.5 * np.log(R / r)
    radius = r * np.exp(half * (nodes + 1))
    z = radius[:, None] * np.exp(1j * angles[None, :])
    h = 1e-4 * radius[:, None]

    def slope(step):
        plus, minus = z + step, z - step
        jump = burgers * np.angle(plus / minus) / (2 * np.pi)
        trial = (np.exp(plus.real / abs(plus))
                 - np.exp(minus.real / abs(minus)))
        return (jump + extra * burgers * trial) / (2 * h)

    density = 0.5 * mu * (slope(h)**2 + slope(1j * h)**2)
    ring = density.mean(axis=1) * 2 * np.pi * radius**2
    return half * np.sum(weights * ring)


def total_energy(r, burgers=b, g=0.0):
    return (strain_energy(r, burgers) + 2 * np.pi * r * gamma
            + np.pi * r**2 * g)


def best_radius(burgers=b, g=0.0):
    found = minimize_scalar(
        lambda x: total_energy(np.exp(x), burgers, g),
        bounds=(np.log(0.02), np.log(R / 2)), method="bounded",
        options={"xatol": 1e-8})
    return np.exp(found.x), found.fun


# Strain energy, and the screw field as the energy minimizer
for r in (2.0, 9.0, 50.0):
    assert abs(strain_energy(r) / (K * np.log(R / r)) - 1) < 1e-6
base = strain_energy(r_F)
up, down = strain_energy(r_F, b, 0.1), strain_energy(r_F, b, -0.1)
assert up > base * 1.001 and abs(up / down - 1) < 1e-8

# Equilibrium radius, energy and curvature
for n in (1, 2, 3, 4):
    r_num, e_num = best_radius(n * c_axis)
    assert abs(r_num / frank_radius(n * c_axis) - 1) < 1e-4
r_num, e_hollow = best_radius()
assert abs(e_hollow / (K * (np.log(R / r_F) + 1)) - 1) < 1e-6
d = 0.01 * r_F
curvature = (total_energy(r_F + d) - 2 * total_energy(r_F)
             + total_energy(r_F - d)) / d**2
assert abs(curvature * r_F**2 / K - 1) < 1e-3

# Hollow and filled cores have equal energy at the threshold b


def threshold(chi):
    return 8 * np.pi**2 * np.e * chi * gamma / mu


for chi in (0.25, 0.5):
    for factor, sign in ((0.95, 1), (1.0, 0), (1.05, -1)):
        trial_b = factor * threshold(chi)
        gap = (best_radius(trial_b)[1]
               - strain_energy(chi * trial_b, trial_b))
        gap /= prefactor(trial_b)
        if sign == 0:
            assert abs(gap) < 1e-5
        else:
            assert gap * sign > 0.01


# Polygonal holes: the stress function is constant on the wall
def polygon_log(sides, side, per_side=40):
    """Elastic energy / K for a regular polygonal hole."""
    circum = side / (2 * np.sin(np.pi / sides))
    corner = circum * np.exp(2j * np.pi * np.arange(sides + 1) / sides)
    t = 0.5 * (1 - np.cos(np.pi * np.arange(per_side + 1) / per_side))
    start, end = [], []
    for k in range(sides):
        points = corner[k] + (corner[k + 1] - corner[k]) * t
        start.extend(points[:-1])
        end.extend(points[1:])
    start, end = np.array(start), np.array(end)
    x = 0.5 * (start + end)
    gx, gw = np.polynomial.legendre.leggauss(8)
    y = start[:, None] + (end - start)[:, None] * (gx + 1) / 2
    direct = np.log(abs(x[:, None, None] - y[None])) @ (gw / 2)
    np.fill_diagonal(direct, np.log(abs(end - start) / 2) - 1)
    image = abs(R**2 - x[:, None, None] * y.conj()[None]) / R
    matrix = direct - np.log(image) @ (gw / 2)
    charge = np.linalg.solve(matrix, -np.ones(len(x)))
    return 1 / charge.sum()


def shape_factor(sides):
    """Perimeter / (2 pi conformal radius) from the exterior map."""
    value = quad(lambda t: (2 * np.sin(t))**(2 / sides), 0, np.pi)[0]
    return value / np.pi


for sides in (3, 4, 6):
    rho = R * np.exp(-polygon_log(sides, 10.0))
    kappa_num = sides * 10.0 / (2 * np.pi * rho)
    assert kappa_num > 1
    assert abs(kappa_num / shape_factor(sides) - 1) < 5e-4
kappa = shape_factor(6)
hex_side = K / (6 * gamma)
step = 0.02
slope_hex = K * (polygon_log(6, hex_side * (1 + step))
                 - polygon_log(6, hex_side * (1 - step)))
slope_hex /= 2 * step * hex_side
assert abs(slope_hex / (6 * gamma) + 1) < 1e-3
hex_radius = np.sqrt(1.5 * np.sqrt(3) * hex_side**2 / np.pi)
hex_energy = K * polygon_log(6, hex_side) + 6 * hex_side * gamma
hex_excess = hex_energy - e_hollow
assert abs(hex_excess / K - np.log(kappa)) < 5e-4


# Supersaturation and undersaturation
def driving(S):
    return kT * np.log(S) / pair_volume


def shifted_radius(g):
    return 2 * r_F / (1 + np.sqrt(1 + 4 * g * r_F / gamma))


for S in (1.01, 1.1, 1.5):
    found = best_radius(b, driving(S))[0]
    assert abs(found / shifted_radius(driving(S)) - 1) < 1e-4
g_limit = -gamma / (4 * r_F)
grid = np.linspace(0.5, 5, 400) * r_F
beyond = [total_energy(r, b, 1.01 * g_limit) for r in grid]
within = [total_energy(r, b, 0.99 * g_limit) for r in grid]
assert np.all(np.diff(beyond) < 0)
assert np.any(np.diff(within) > 0)
first_min = grid[np.argmax(np.diff(within) > 0)]
expected = shifted_radius(0.99 * g_limit)
assert abs(first_min - expected) < 2 * (grid[1] - grid[0])
S_limit = np.exp(g_limit * pair_volume / kT)


# Free ends: the cylinder may twist to lower its energy
def twisted_energy(r, outer):
    half = 0.5 * np.log(outer / r)
    s = r * np.exp(half * (nodes + 1))
    area = half * weights * 2 * np.pi * s**2
    screw = b / (2 * np.pi * s)
    twist = -np.sum(area * screw * s) / np.sum(area * s**2)
    elastic = 0.5 * mu * np.sum(area * (screw + twist * s)**2)
    return elastic + 2 * np.pi * r * gamma


outer = 20 * r_F
twisted = minimize_scalar(lambda r: twisted_energy(r, outer),
                          bounds=(0.5 * r_F, 2 * r_F),
                          method="bounded", options={"xatol": 1e-7})
shift = twisted.x / r_F - 1
assert abs(shift + 4 * r_F**2 / outer**2) < 5e-4

# Remaining sizes for the example
wall_strain = b / (2 * np.pi * r_F)
jitter = np.sqrt(kT / (curvature * r_F)) / r_F
separate = multiple * prefactor(c_axis) * np.log(R / (0.25 * c_axis))

print("INPUTS (rough, 4H-SiC, c-axis screw)")
print(f"shear modulus             {mu_gpa:.0f} GPa")
print(f"wall energy               {gamma_jm2:.1f} J/m^2")
print(f"c period                  {c_axis:.1f} nm")
print(f"Burgers length b          {b:.1f} nm")
print(f"outer radius R            {R:.0f} nm")
print(f"temperature               {T:.0f} K")
print(f"volume per Si-C pair      {pair_volume:.3f} nm^3")
print("MAIN CASE")
print(f"gamma/mu                  {gamma / mu:.4f} nm")
print(f"K                         {K:.1f} eV/nm")
print(f"r_F, formula              {r_F:.3f} nm")
print(f"r_F, numerical minimum    {r_num:.3f} nm")
print(f"hole diameter             {2 * r_F:.2f} nm")
print(f"strain energy at r_F      {base:.0f} eV/nm")
print(f"wall energy at r_F        {2*np.pi*r_F*gamma:.1f} eV/nm")
print(f"total, hollow             {e_hollow:.0f} eV/nm")
for chi in (0.25, 0.5):
    filled = K * np.log(R / (chi * b))
    print(f"total, filled, chi={chi:.2f}   {filled:.0f} eV/nm")
print(f"3 separate unit screws    {separate:.0f} eV/nm (chi=0.25)")
print(f"gamma/r_F                 {gamma / r_F / GPA:.3f} GPa")
print("HOLLOW OR FILLED (lengths in nm)")
for chi in (0.25, 0.5):
    print(f"threshold b, chi={chi:.2f}     {threshold(chi):.2f} nm")
print("b     r_F     e*r0(0.25)  e*r0(0.50)  wall strain")
for n in (1, 2, 3, 4):
    bn = n * c_axis
    rn = frank_radius(bn)
    print(f"{bn:.1f}  {rn:6.2f}  {np.e*0.25*bn:8.2f}  "
          f"{np.e*0.5*bn:10.2f}  {bn/(2*np.pi*rn):10.3f}")
print("NEGLECTED EFFECTS, b = 3c")
print(f"kT                        {kT:.4f} eV")
for S in (1.01, 1.1):
    g = driving(S)
    rs = shifted_radius(g)
    print(f"S={S:.2f}: g                 {g:.3f} eV/nm^3")
    print(f"S={S:.2f}: radius            {rs:.2f} nm")
    print(f"S={S:.2f}: change            {100*(rs/r_F-1):.1f} %")
print(f"g where hole opens        {g_limit:.3f} eV/nm^3")
print(f"undersaturation there     {100*(1-S_limit):.1f} %")
print(f"radius there              {shifted_radius(g_limit):.2f} nm")
print(f"hexagon shape factor      {kappa:.4f}")
print(f"hexagon side              {hex_side:.2f} nm")
print(f"hexagon equal-area radius {hex_radius:.2f} nm")
print(f"hexagon excess energy     {hex_excess:.1f} eV/nm")
print(f"facet/round gamma limit   {1 / kappa:.3f}")
print(f"twist shift at R          {-400*r_F**2/R**2:.3f} %")
print(f"twist shift at R=20 r_F   {100*shift:.2f} % (numerical)")
print(f"wall strain squared       {100*wall_strain**2:.2f} %")
print(f"thermal dr/r, length r_F  {100*jitter:.2f} %")
print("OK")
```

Printed output:

```
INPUTS (rough, 4H-SiC, c-axis screw)
shear modulus             160 GPa
wall energy               2.0 J/m^2
c period                  1.0 nm
Burgers length b          3.0 nm
outer radius R            1000 nm
temperature               1900 K
volume per Si-C pair      0.021 nm^3
MAIN CASE
gamma/mu                  0.0125 nm
K                         715.2 eV/nm
r_F, formula              9.119 nm
r_F, numerical minimum    9.119 nm
hole diameter             18.24 nm
strain energy at r_F      3360 eV/nm
wall energy at r_F        715.2 eV/nm
total, hollow             4075 eV/nm
total, filled, chi=0.25   5146 eV/nm
total, filled, chi=0.50   4651 eV/nm
3 separate unit screws    1977 eV/nm (chi=0.25)
gamma/r_F                 0.219 GPa
HOLLOW OR FILLED (lengths in nm)
threshold b, chi=0.25     0.67 nm
threshold b, chi=0.50     1.34 nm
b     r_F     e*r0(0.25)  e*r0(0.50)  wall strain
1.0    1.01      0.68        1.36       0.157
2.0    4.05      1.36        2.72       0.079
3.0    9.12      2.04        4.08       0.052
4.0   16.21      2.72        5.44       0.039
NEGLECTED EFFECTS, b = 3c
kT                        0.1637 eV
S=1.01: g                 0.078 eV/nm^3
S=1.01: radius            8.65 nm
S=1.01: change            -5.1 %
S=1.10: g                 0.743 eV/nm^3
S=1.10: radius            6.56 nm
S=1.10: change            -28.1 %
g where hole opens        -0.342 eV/nm^3
undersaturation there     4.3 %
radius there              18.24 nm
hexagon shape factor      1.0375
hexagon side              9.55 nm
hexagon equal-area radius 8.68 nm
hexagon excess energy     26.4 eV/nm
facet/round gamma limit   0.964
twist shift at R          -0.033 %
twist shift at R=20 r_F   -0.98 % (numerical)
wall strain squared       0.27 %
thermal dr/r, length r_F  0.50 %
OK
```
